# Edge and Hall Resistances in a Hall Bar with a Density Gradient: a numerical check

```python
# RESULT UNDER TEST
# In a Hall bar whose sheet density n(x) varies along the current, the two
# edges show different longitudinal resistances, and
#     R_top - R_bottom = R_Hall(x1) - R_Hall(x2).
# For n = n1*exp(x/L) and constant mobility mu, with a = mu*B/L, width W and
# delta = (B/e)*(1/n1 - 1/n2):
#     R_top = delta/(1-exp(-a*W)),  R_bottom = delta/(exp(a*W)-1).
# Electrons carry the current I along +x, B is along +z, top edge is y=+W/2.
# Voltages are electrochemical potentials divided by -e.
# The independent road is a two-dimensional finite-element solution that
# starts from the force balance on an electron. SI units inside.
import numpy as np
import sympy as sp
from scipy.constants import e, hbar, h, k, m_e, epsilon_0
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

# ---------- inputs: rough values for an AlGaN/GaN electron sheet ----------
n1 = 1.0e17            # density at first probe pair, m^-2
rise = 0.05            # relative density rise between probe pairs
mu = 1.0               # mobility, m^2/(V s)
W, D = 100e-6, 400e-6  # width and probe spacing, m
B0 = 9.0               # field, T
I0 = 1e-6              # current, A
T = 77.0               # temperature, K
mass = 0.2 * m_e       # effective mass, kg
n2 = n1 * (1 + rise)
L = D / np.log(1 + rise)

# ---------- finite-element solution of div j = 0 ----------
CELL = 4e-6            # square cells
LEAD = 500e-6          # distance from probes to metallic end contacts


def drude_conductivity(n, mob, B):
    """Force balance v/mob = -(E + v x B), then j = -e n v."""
    n, mob = np.broadcast_arrays(n, mob)
    balance = np.empty(n.shape + (2, 2))
    balance[..., 0, 0] = balance[..., 1, 1] = 1 / mob
    balance[..., 0, 1] = B
    balance[..., 1, 0] = -B
    return e * n[..., None, None] * np.linalg.inv(balance)


def solve_bar(density, mobility, B):
    """Return probe potentials / current: top1, top2, bottom1, bottom2."""
    nx = int(round((D + 2 * LEAD) / CELL))
    ny = int(round(W / CELL))
    i, j = np.meshgrid(np.arange(nx), np.arange(ny))
    i, j = i.ravel(), j.ravel()
    xc = -LEAD + (i + 0.5) * CELL
    yc = -W / 2 + (j + 0.5) * CELL
    sigma = drude_conductivity(density(xc, yc), mobility(xc, yc), B)
    stiff = np.array([[1.0, -1.0], [-1.0, 1.0]])
    overlap = np.array([[2.0, 1.0], [1.0, 2.0]]) / 6
    slope = np.array([[-0.5, -0.5], [0.5, 0.5]])
    shape = np.array([
        [np.kron(overlap, stiff), np.kron(slope.T, slope)],
        [np.kron(slope, slope.T), np.kron(stiff, overlap)]])
    local = np.einsum('eab,abij->eij', sigma, shape)
    base = i + (nx + 1) * j
    nodes = np.stack([base, base + 1, base + nx + 1, base + nx + 2], axis=1)
    rows = np.repeat(nodes, 4, axis=1).ravel()
    cols = np.tile(nodes, (1, 4)).ravel()
    size = (nx + 1) * (ny + 1)
    K = coo_matrix((local.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    column = np.arange(size) % (nx + 1)
    free = np.where((column > 0) & (column < nx))[0]
    V = np.zeros(size)
    V[column == 0] = 1.0
    load = -(K @ V)[free]
    V[free] = spsolve(K[free][:, free].tocsc(), load)
    current = (K @ V)[column == 0].sum()
    p1 = int(round(LEAD / CELL))
    p2 = int(round((LEAD + D) / CELL))
    top = ny * (nx + 1)
    return np.array([V[top + p1], V[top + p2], V[p1], V[p2]]) / current


def edges(potentials):
    t1, t2, b1, b2 = potentials
    return t1 - t2, b1 - b2


def constant(value):
    return lambda x, y: value + 0 * x


def exponential(length):
    return lambda x, y: n1 * np.exp(x / length)


def closed_form(B, length):
    """Edge resistances and Hall difference for the exponential profile."""
    delta = B / e * (1 / n1 - np.exp(-D / length) / n1)
    aW = mu * B * W / length
    return delta / (1 - np.exp(-aW)), delta / (np.exp(aW) - 1), delta


# ---------- test: curl condition for the stream function ----------
xs, ys, Bs, es, ms = sp.symbols('x y B e mu', positive=True)
ns = sp.Function('n')(xs)
psi = sp.Function('psi')(xs, ys)
jx, jy = sp.diff(psi, ys), -sp.diff(psi, xs)
Ex = jx / (ns * es * ms) + Bs * jy / (ns * es)
Ey = jy / (ns * es * ms) - Bs * jx / (ns * es)
r0, rH = 1 / (ns * es * ms), Bs / (ns * es)
stream = (sp.diff(r0 * sp.diff(psi, xs), xs) + r0 * sp.diff(psi, ys, 2)
          + sp.diff(rH, xs) * sp.diff(psi, ys))
assert sp.simplify(sp.diff(Ey, xs) - sp.diff(Ex, ys) + stream) == 0

# ---------- test: loop sum for crowded and for uniform current ----------
a = mu * B0 / L


def loop_mismatch(profile):
    """(top - bottom drop) - (Hall1 - Hall2), per unit current, by quadrature."""
    norm = quad(profile, -W / 2, W / 2)[0]
    along = quad(lambda x: 1 / (n1 * np.exp(x / L) * e * mu), 0, D)[0]
    drop = along * (profile(W / 2) - profile(-W / 2)) / norm
    hall = [quad(lambda y: B0 / (n * e) * profile(y) / norm,
                 -W / 2, W / 2)[0] for n in (n1, n2)]
    return drop - (hall[0] - hall[1])


Rt, Rb, delta = closed_form(B0, L)
mismatch_crowded = loop_mismatch(lambda y: np.exp(a * y))
mismatch_uniform = loop_mismatch(lambda y: 1.0)
assert abs(mismatch_crowded) < 1e-7 * delta
assert abs(mismatch_uniform) > 0.5 * delta

# ---------- test: closed forms against the full bar ----------
pot = solve_bar(exponential(L), constant(mu), B0)
Ft, Fb = edges(pot)
hall1, hall2 = pot[0] - pot[2], pot[1] - pot[3]
assert abs(Ft / Rt - 1) < 1e-3 and abs(Fb / Rb - 1) < 1e-3
assert abs((Ft - Fb) / delta - 1) < 3e-3
assert abs(hall1 * n1 * e / B0 - 1) < 1e-3
assert abs(hall2 * n2 * e / B0 - 1) < 1e-3

scan = []
for B in (3.0, 6.0):
    ft, fb = edges(solve_bar(exponential(L), constant(mu), B))
    ct, cb, cd = closed_form(B, L)
    assert abs(ft / ct - 1) < 1e-3 and abs(fb / cb - 1) < 1e-3
    assert abs((ft - fb) / cd - 1) < 3e-3
    scan.append((B, ct, cb, cd))

L_steep = 600e-6
St, Sb, Sd = closed_form(B0, L_steep)
FSt, FSb = edges(solve_bar(exponential(L_steep), constant(mu), B0))
assert abs(FSt / St - 1) < 3e-3 and abs(FSb / Sb - 1) < 3e-3

# ---------- test: which ingredients are needed ----------
rev_t, rev_b = edges(solve_bar(exponential(L), constant(mu), -B0))
assert abs(rev_t / Rb - 1) < 1e-3 and abs(rev_b / Rt - 1) < 1e-3
zero_t, zero_b = edges(solve_bar(exponential(L), constant(mu), 0.0))
R_zero = L / W * (1 / n1 - 1 / n2) / (e * mu)
assert abs(zero_t / R_zero - 1) < 1e-3
mob_t, mob_b = edges(solve_bar(
    constant(n1), lambda x, y: mu * np.exp(0.1 * x / D), B0))
across_t, across_b = edges(solve_bar(
    lambda x, y: n1 * (1 + rise * y / W), constant(mu), B0))
for t, b in ((zero_t, zero_b), (mob_t, mob_b), (across_t, across_b)):
    assert abs(t - b) < 1e-3 * delta

# ---------- test: correction to the local Hall resistance ----------
B_lin, grad = 2.0, 1e3          # field in T, relative gradient in 1/m
lin = solve_bar(lambda x, y: n1 * (1 + grad * x), constant(mu), B_lin)
excess = lin[0] - lin[2] - B_lin / (n1 * e)
excess_formula = mu * B_lin * grad**2 * W**2 / 12 / (n1 * e * mu)
assert abs(excess / excess_formula - 1) < 0.10

# ---------- sizes of neglected effects ----------
rho0 = 1 / (n1 * e * mu)
RH1, RH2 = B0 / (n1 * e), B0 / (n2 * e)
EF = np.pi * hbar**2 * n1 / mass
cyclotron = hbar * e * B0 / mass
X = 2 * np.pi**2 * k * T / cyclotron
oscillation = 4 * X / np.sinh(X)
chem = k * T * np.log(np.expm1(EF / (k * T)))
E = np.linspace(0, chem + 40 * k * T, 40001)
weight = E / np.cosh(np.clip((E - chem) / (2 * k * T), -300, 300))**2
mean_tau = np.sum(weight * E) / np.sum(weight)
hall_factor = np.sum(weight * E**2) / np.sum(weight) / mean_tau**2
two = (drude_conductivity(0.95 * n1, mu, B0)
       + drude_conductivity(0.05 * n1, mu / 2, B0))
two_group_error = np.linalg.inv(two)[0, 1] / RH1 - 1
var_t, var_b = edges(solve_bar(
    exponential(L), lambda x, y: mu * np.exp(x / L), B0))
assert abs((var_t - var_b) / delta - 1) < 3e-3
misalign = rho0 * 1e-6 / W
self_gate = 9 * epsilon_0 * RH1 * I0 / (20e-9 * e * n1)
sweep = 1.0 / 60
emf_bar = sweep * D * W / I0
emf_wires = sweep * 1e-4 / I0

# ---------- output ----------
print("INPUTS (rough AlGaN/GaN regime)")
print(f"density n1, n2: {n1/1e4:.3e}, {n2/1e4:.3e} cm^-2")
print(f"mobility: {mu*1e4:.0f} cm2/Vs; mu*B: {mu*B0:.2f}")
print(f"width, probe spacing: {W*1e6:.0f}, {D*1e6:.0f} um")
print(f"field: {B0:.1f} T; current: {I0*1e6:.1f} uA; T: {T:.0f} K")
print(f"effective mass: {mass/m_e:.2f} electron masses")
print("MAIN EXAMPLE")
print(f"gradient length L: {L*1e3:.3f} mm; a*W: {a*W:.5f}")
print(f"current density ratio top/bottom: {np.exp(a*W):.4f}")
print(f"sheet resistance at x1: {rho0:.3f} ohm")
print(f"Hall resistance B/(ne) at x1, x2: {RH1:.3f}, {RH2:.3f} ohm")
print(f"Hall difference: {delta:.3f} ohm")
print(f"R_top, R_bottom formula: {Rt:.3f}, {Rb:.3f} ohm")
print(f"R_top, R_bottom full bar: {Ft:.3f}, {Fb:.3f} ohm")
print(f"Hall x1, x2 full bar: {hall1:.3f}, {hall2:.3f} ohm")
print(f"edge mean at 9 T: {(Rt+Rb)/2:.3f} ohm; at 0 T: {R_zero:.3f} ohm")
print(f"edge voltages: {Rt*I0*1e6:.2f}, {Rb*I0*1e6:.2f} uV")
print(f"loop mismatch, uniform current: {mismatch_uniform:.3f} ohm")
print(f"loop mismatch, crowded current: {abs(mismatch_crowded):.1e} ohm")
print("FIELD SCAN: B (T), R_top, R_bottom, difference (ohm)")
for row in scan:
    print("  {:.1f}  {:.3f}  {:.3f}  {:.3f}".format(*row))
print("CONTROLS")
print(f"reversed field R_top, R_bottom: {rev_t:.3f}, {rev_b:.3f} ohm")
print(f"edge difference at B=0: {abs(zero_t-zero_b):.1e} ohm")
print(f"mobility rise over spacing: {100*np.expm1(0.1):.1f} %")
print(f"edge difference, mobility gradient: {abs(mob_t-mob_b):.1e} ohm")
print(f"edge difference, n varies across: {abs(across_t-across_b):.1e} ohm")
print("STEEP GRADIENT")
print(f"L: {L_steep*1e6:.0f} um; a*W: {mu*B0*W/L_steep:.3f}")
print(f"density ratio n2/n1: {np.exp(D/L_steep):.4f}")
print(f"R_top, R_bottom formula: {St:.2f}, {Sb:.2f} ohm")
print(f"R_top, R_bottom full bar: {FSt:.2f}, {FSb:.2f} ohm")
print(f"Hall difference: {Sd:.2f} ohm; edge ratio: {St/Sb:.3f}")
print("LINEAR PROFILE, LOCAL HALL CORRECTION")
print(f"field: {B_lin:.1f} T; gradient: {grad/10:.0f} % per mm")
print(f"B/(ne) at x1: {B_lin/(n1*e):.3f} ohm")
print(f"excess full bar, formula: {excess:.4f}, {excess_formula:.4f} ohm")
print("NEGLECTED EFFECTS")
print(f"one-subband Fermi energy at x1: {EF/e*1e3:.1f} meV; kT: {k*T/e*1e3:.2f} meV")
print(f"one-subband Fermi energy difference x2-x1: {EF*rise/e*1e3:.2f} meV")
print(f"Landau spacing: {cyclotron/e*1e3:.2f} meV")
print(f"filling factor: {n1*h/(e*B0):.1f}")
print(f"oscillation bound, relative: {oscillation:.1e}")
print(f"weak-field Hall factor (tau ~ energy): {hall_factor:.4f}")
print(f"5 % carriers at half mobility, strong-field Hall shift: {100*two_group_error:.3f} %")
print(f"mobility ~ density, edges: {var_t:.3f}, {var_b:.3f} ohm")
print(f"1 um probe misalignment: {misalign:.3f} ohm")
print(f"self-gating, gate at 20 nm: {100*self_gate:.4f} % of density")
print(f"1 T/min sweep, bar area: {emf_bar*1e3:.3f} mohm")
print(f"1 T/min sweep, 1 cm2 wire loop: {emf_wires:.3f} ohm")
print(f"Hall field: {RH1*I0/W/1e8:.1e} MV/cm")
print("all tests passed")
```

Output:

```
INPUTS (rough AlGaN/GaN regime)
density n1, n2: 1.000e+13, 1.050e+13 cm^-2
mobility: 10000 cm2/Vs; mu*B: 9.00
width, probe spacing: 100, 400 um
field: 9.0 T; current: 1.0 uA; T: 77 K
effective mass: 0.20 electron masses
MAIN EXAMPLE
gradient length L: 8.198 mm; a*W: 0.10978
current density ratio top/bottom: 1.1160
sheet resistance at x1: 62.415 ohm
Hall resistance B/(ne) at x1, x2: 561.736, 534.986 ohm
Hall difference: 26.749 ohm
R_top, R_bottom formula: 257.287, 230.538 ohm
R_top, R_bottom full bar: 257.287, 230.537 ohm
Hall x1, x2 full bar: 561.736, 534.986 ohm
edge mean at 9 T: 243.912 ohm; at 0 T: 243.668 ohm
edge voltages: 257.29, 230.54 uV
loop mismatch, uniform current: -26.749 ohm
loop mismatch, crowded current: 2.8e-14 ohm
FIELD SCAN: B (T), R_top, R_bottom, difference (ohm)
  3.0  248.153  239.237  8.916
  6.0  252.693  234.860  17.833
CONTROLS
reversed field R_top, R_bottom: 230.537, 257.287 ohm
edge difference at B=0: 3.4e-13 ohm
mobility rise over spacing: 10.5 %
edge difference, mobility gradient: 4.0e-06 ohm
edge difference, n varies across: 3.1e-05 ohm
STEEP GRADIENT
L: 600 um; a*W: 1.500
density ratio n2/n1: 1.9477
R_top, R_bottom formula: 351.84, 78.51 ohm
R_top, R_bottom full bar: 351.79, 78.46 ohm
Hall difference: 273.33 ohm; edge ratio: 4.482
LINEAR PROFILE, LOCAL HALL CORRECTION
field: 2.0 T; gradient: 100 % per mm
B/(ne) at x1: 124.830 ohm
excess full bar, formula: 0.1042, 0.1040 ohm
NEGLECTED EFFECTS
one-subband Fermi energy at x1: 119.7 meV; kT: 6.64 meV
one-subband Fermi energy difference x2-x1: 5.98 meV
Landau spacing: 5.21 meV
filling factor: 46.0
oscillation bound, relative: 2.4e-09
weak-field Hall factor (tau ~ energy): 1.0098
5 % carriers at half mobility, strong-field Hall shift: 0.056 %
mobility ~ density, edges: 251.491, 224.742 ohm
1 um probe misalignment: 0.624 ohm
self-gating, gate at 20 nm: 0.0140 % of density
1 T/min sweep, bar area: 0.667 mohm
1 T/min sweep, 1 cm2 wire loop: 1.667 ohm
Hall field: 5.6e-08 MV/cm
all tests passed
```
